# When a freely decaying temperature wave oscillates: estimate and exact threshold: verification in Python

```python
"""
Result under test: a freely decaying temperature wave of real wavevector k,
governed by
    dT/dt = -dq/dx                      (q = heat flux / heat capacity)
    tau dq/dt + q = -c^2 tau dT/dx
oscillates in time if and only if k > k_c = 1/(2 c tau).
Symbols: c wave speed, tau flux relaxation time, k wavevector,
Omega angular frequency of the decaying oscillation,
tau_N normal-collision time, v phonon speed = sqrt(3) c.
Units throughout: micrometre, nanosecond, kelvin.
"""
import numpy as np
from scipy.linalg import expm, solve_banded
from scipy.optimize import brentq


def critical_k(c, tau):
    return 1 / (2 * c * tau)


def omega_free(c, tau, k):
    return np.sqrt((c * k)**2 - 1 / (4 * tau**2))


def grid_decay(c, tau, wavelength, duration, initial_slope=0.0):
    """Evolve both first-order equations on a periodic staggered grid."""
    n = 64
    dx = wavelength / n
    k = 2 * np.pi / wavelength
    x = dx * np.arange(n)
    gradient = (np.roll(np.eye(n), 1, axis=1) - np.eye(n)) / dx
    generator = np.block([
        [np.zeros((n, n)), gradient.T],
        [-c**2 * gradient, -np.eye(n) / tau]])
    dt = 0.02 * tau
    step = expm(generator * dt)
    flux = -(initial_slope / k) * np.sin(k * (x + dx / 2))
    state = np.concatenate([np.cos(k * x), flux])
    times = dt * np.arange(int(round(duration / dt)) + 1)
    amplitude = np.empty(len(times))
    for i in range(len(times)):
        amplitude[i] = 2 / n * np.dot(state[:n], np.cos(k * x))
        state = step @ state
    return times, amplitude


def zero_times(times, a):
    i = np.where(a[:-1] * a[1:] < 0)[0]
    return times[i] + (times[i + 1] - times[i]) * a[i] / (a[i] - a[i + 1])


def kinetic_matrix(k, v, resistive_rate, normal_rate, directions):
    """Gray phonon gas: streaming plus resistive and normal collisions."""
    mu, w = np.polynomial.legendre.leggauss(directions)
    mean = np.tile(w / 2, (directions, 1))
    drift = 3 * np.outer(mu, w * mu / 2)
    one = np.eye(directions)
    matrix = (-1j * k * v * np.diag(mu) - resistive_rate * (one - mean)
              - normal_rate * (one - mean - drift))
    return matrix, w


# Example parameters (round model values)
c, tau, tau_N = 3.0, 0.8, 0.02
thickness = 1000.0
T_background, T_activation = 100.0, 300.0
k_c = critical_k(c, tau)
lam_c = 2 * np.pi / k_c

# Sign changes on both sides of the threshold, for two parameter sets
counts = {}
for c_test, tau_test in ((c, tau), (1.3, 2.5)):
    for ratio in (0.5, 0.95, 1.05, 2.0):
        k = ratio * critical_k(c_test, tau_test)
        t, a = grid_decay(c_test, tau_test, 2 * np.pi / k, 45 * tau_test)
        # stop before the signal nears rounding noise
        zeros = zero_times(t, a)
        counts[(c_test, ratio)] = len(zeros)
        if ratio < 1:
            assert len(zeros) == 0
        else:
            assert len(zeros) >= 2
            half_period = zeros[1] - zeros[0]
            expected = np.pi / omega_free(c_test, tau_test, k)
            # grid wavevector error 4e-4 is magnified near threshold
            assert abs(half_period / expected - 1) < 0.01

# An overdamped wave with a strong initial flux crosses zero just once
t, a = grid_decay(c, tau, lam_c / 0.95, 45 * tau, initial_slope=-2 / tau)
single_crossing = len(zero_times(t, a))
assert single_crossing == 1

# Exactly at threshold: (1 + t/2tau) exp(-t/2tau)
t, a = grid_decay(c, tau, lam_c, 10 * tau)
critical_solution = (1 + t / (2 * tau)) * np.exp(-t / (2 * tau))
assert len(zero_times(t, a)) == 0
assert np.max(np.abs(a - critical_solution)) < 2e-3

# Example gratings that oscillate: period and first undershoot
oscillating = []
for lam in (10.0, 25.0):
    k = 2 * np.pi / lam
    Om = omega_free(c, tau, k)
    undershoot = np.exp(-np.pi / (2 * Om * tau))
    t, a = grid_decay(c, tau, lam, 1.6 * 2 * np.pi / Om)
    z = zero_times(t, a)
    assert abs((z[1] - z[0]) * Om / np.pi - 1) < 5e-3
    assert abs(-a.min() / undershoot - 1) < 0.02
    assert abs(t[a.argmin()] - np.pi / Om) < 0.05
    oscillating.append((lam, k, Om, undershoot, -a.min()))

# Wavelength at which the undershoot reaches ten per cent
ratio_10 = np.sqrt(1 + (np.pi / np.log(10))**2)
lam_10 = lam_c / ratio_10
t, a = grid_decay(c, tau, lam_10, 10 * tau)
assert abs(-a.min() - 0.1) < 1e-3

# Example grating that does not oscillate
lam_slow = 40.0
k_slow = 2 * np.pi / lam_slow
root = np.sqrt(1 - (k_slow / k_c)**2)
slow_rate, fast_rate = (1 - root) / (2 * tau), (1 + root) / (2 * tau)
diffusive_rate = c**2 * tau * k_slow**2
t, a = grid_decay(c, tau, lam_slow, 16.0)
late = t > 12.0
measured_rate = -np.polyfit(t[late], np.log(a[late]), 1)[0]
assert abs(measured_rate / slow_rate - 1) < 4e-3
k_long = 0.05 * k_c
t, a = grid_decay(c, tau, 2 * np.pi / k_long, 20 * tau)
late = t > 12 * tau
long_rate = -np.polyfit(t[late], np.log(a[late]), 1)[0]
assert abs(long_rate / (c**2 * tau * k_long**2) - 1) < 5e-3

# Driven boundary at real frequency: no cutoff in Re k
frequency_MHz = 20.0
w_drive = 2 * np.pi * frequency_MHz * 1e-3
k_drive = np.sqrt(w_drive**2 + 1j * w_drive / tau) / c
dx, n = 0.1, 2000
diffusivity = c**2 * tau / (1 - 1j * w_drive * tau)
bands = np.ones((3, n), complex)
bands[1] = -2 + 1j * w_drive * dx**2 / diffusivity
source = np.zeros(n, complex)
source[0] = -1.0
profile = solve_banded((1, 1), bands, source)
k_measured = np.log(profile[100] / profile[0]) / (1j * 100 * dx)
assert abs(k_measured / k_drive - 1) < 1e-4
assert 0 < k_measured.real < k_c

# Finite normal-collision time: threshold from the kinetic equation
v = np.sqrt(3) * c


def kinetic_oscillates(k):
    matrix, _ = kinetic_matrix(k, v, 1 / tau, 1 / tau_N, 24)
    s = np.linalg.eigvals(matrix)
    slowest = s[np.argsort(-s.real)[:2]]
    return np.max(np.abs(slowest.imag)) > 1e-5


low, high = 0.9 * k_c, 1.2 * k_c
assert not kinetic_oscillates(low) and kinetic_oscillates(high)
for _ in range(40):
    middle = (low + high) / 2
    if kinetic_oscillates(middle):
        high = middle
    else:
        low = middle
k_kinetic = (low + high) / 2
nu = 0.8 * c**2 / (1 / tau + 1 / tau_N)
k_viscous = (c - np.sqrt(c**2 - nu / tau)) / nu
shift_kinetic, shift_viscous = k_kinetic / k_c - 1, k_viscous / k_c - 1
assert shift_kinetic > 0
assert abs(shift_kinetic / shift_viscous - 1) < 0.1

# Kinetic undershoot of the 10 micrometre grating
k10 = oscillating[0][1]
matrix, weights = kinetic_matrix(k10, v, 1 / tau, 1 / tau_N, 24)
step = expm(0.005 * matrix)
f = np.ones(24, complex)
history = []
for _ in range(600):
    history.append((weights @ f).real / 2)
    f = step @ f
kinetic_undershoot = -min(history)
assert 0 < kinetic_undershoot < oscillating[0][3]
extra_damping = nu * k10**2 * tau

# Resistive collisions alone: the slow mode stays real above k_c
k_res = 1.5 * k_c
matrix, _ = kinetic_matrix(k_res, v, 1 / tau, 0.0, 64)
s = np.linalg.eigvals(matrix)
s_slow = s[np.argmax(s.real)]
K = k_res * v * tau
assert K < np.pi / 2
assert abs(s_slow.imag) < 1e-8
assert abs(s_slow.real * tau - (K / np.tan(K) - 1)) < 1e-8

# Walls and warming
wall_fraction = (v / thickness) * tau


def tau_at(T):
    return tau * np.exp(T_activation / T - T_activation / T_background)


def root_splitting(T):
    s1, s2 = np.roots([1, 1 / tau_at(T), (c * k10)**2])
    return ((s1 - s2)**2).real


T_stop = brentq(root_splitting, 100.0, 300.0)
T_formula = 1 / (1 / T_background - np.log(lam_c / 10.0) / T_activation)
assert abs(T_stop - T_formula) < 1e-3
warming_shift = tau / tau_at(T_background + 1) - 1

print(f"wave speed c = {c:.1f} um/ns")
print(f"flux relaxation time tau = {tau:.2f} ns")
print(f"normal-collision time tau_N = {tau_N:.3f} ns")
print(f"diffusivity c^2 tau = {c**2 * tau:.2f} um^2/ns")
print(f"diffusivity c^2 tau = {10 * c**2 * tau:.1f} cm^2/s")
print(f"threshold wavevector k_c = {k_c:.4f} rad/um")
print(f"threshold wavelength = {lam_c:.2f} um")
for ratio in (0.5, 0.95, 1.05, 2.0):
    print(f"sign changes in 45 tau at k/k_c = {ratio}: {counts[(c, ratio)]}")
print(f"overdamped, strong initial flux: sign changes = {single_crossing}")
for lam, k, Om, under, grid_under in oscillating:
    print(f"grating {lam:.0f} um: k = {k:.4f} rad/um, k/k_c = {k/k_c:.3f}")
    print(f"  c k = {c*k:.4f} rad/ns, Omega = {Om:.4f} rad/ns")
    print(f"  period = {2*np.pi/Om:.3f} ns, minimum at {np.pi/Om:.3f} ns")
    print(f"  undershoot: formula {100*under:.2f} %, grid {100*grid_under:.2f} %")
print(f"k/k_c for 10 % undershoot = {ratio_10:.3f}")
print(f"wavelength for 10 % undershoot = {lam_10:.2f} um")
print(f"grating 40 um: k = {k_slow:.4f} rad/um, k/k_c = {k_slow/k_c:.3f}")
print(f"  slow rate = {slow_rate:.4f} /ns, fast rate = {fast_rate:.4f} /ns")
print(f"  slow rate measured on grid = {measured_rate:.4f} /ns")
print(f"  diffusive estimate c^2 tau k^2 = {diffusive_rate:.4f} /ns")
print(f"drive frequency = {frequency_MHz:.0f} MHz")
print(f"  driven Re k = {k_drive.real:.4f} rad/um")
print(f"  driven Im k = {k_drive.imag:.4f} /um")
print(f"phonon speed v = {v:.3f} um/ns")
print(f"viscous coefficient nu = {nu:.4f} um^2/ns")
print(f"threshold shift, kinetic equation = {100*shift_kinetic:.3f} %")
print(f"threshold shift, viscous formula = {100*shift_viscous:.3f} %")
print(f"10 um grating: nu k^2 tau = {100*extra_damping:.2f} %")
print(f"10 um grating: kinetic undershoot = {100*kinetic_undershoot:.2f} %")
print(f"resistive only, k/k_c = 1.5: K = k v tau = {K:.4f}")
print(f"  slow kinetic mode s tau = {s_slow.real*tau:.4f} (real)")
print(f"crystal thickness = {thickness/1000:.1f} mm")
print(f"free-flight crossing rate / resistive rate = {100*wall_fraction:.2f} %")
print(f"background temperature = {T_background:.0f} K")
print(f"activation temperature of resistive rate = {T_activation:.0f} K")
print(f"rise of k_c for 1 K warming = {100*warming_shift:.2f} %")
print(f"flux law alone: 10 um oscillation ends at T = {T_stop:.1f} K")
print("finished without a failed check")
```

It prints:

```
wave speed c = 3.0 um/ns
flux relaxation time tau = 0.80 ns
normal-collision time tau_N = 0.020 ns
diffusivity c^2 tau = 7.20 um^2/ns
diffusivity c^2 tau = 72.0 cm^2/s
threshold wavevector k_c = 0.2083 rad/um
threshold wavelength = 30.16 um
sign changes in 45 tau at k/k_c = 0.5: 0
sign changes in 45 tau at k/k_c = 0.95: 0
sign changes in 45 tau at k/k_c = 1.05: 2
sign changes in 45 tau at k/k_c = 2.0: 12
overdamped, strong initial flux: sign changes = 1
grating 10 um: k = 0.6283 rad/um, k/k_c = 3.016
  c k = 1.8850 rad/ns, Omega = 1.7783 rad/ns
  period = 3.533 ns, minimum at 1.767 ns
  undershoot: formula 33.15 %, grid 33.13 %
grating 25 um: k = 0.2513 rad/um, k/k_c = 1.206
  c k = 0.7540 rad/ns, Omega = 0.4217 rad/ns
  period = 14.898 ns, minimum at 7.449 ns
  undershoot: formula 0.95 %, grid 0.95 %
k/k_c for 10 % undershoot = 1.692
wavelength for 10 % undershoot = 17.83 um
grating 40 um: k = 0.1571 rad/um, k/k_c = 0.754
  slow rate = 0.2144 /ns, fast rate = 1.0356 /ns
  slow rate measured on grid = 0.2142 /ns
  diffusive estimate c^2 tau k^2 = 0.1777 /ns
drive frequency = 20 MHz
  driven Re k = 0.0982 rad/um
  driven Im k = 0.0888 /um
phonon speed v = 5.196 um/ns
viscous coefficient nu = 0.1405 um^2/ns
threshold shift, kinetic equation = 0.499 %
threshold shift, viscous formula = 0.493 %
10 um grating: nu k^2 tau = 4.44 %
10 um grating: kinetic undershoot = 31.34 %
resistive only, k/k_c = 1.5: K = k v tau = 1.2990
  slow kinetic mode s tau = -0.6380 (real)
crystal thickness = 1.0 mm
free-flight crossing rate / resistive rate = 0.42 %
background temperature = 100 K
activation temperature of resistive rate = 300 K
rise of k_c for 1 K warming = 3.01 %
flux law alone: 10 um oscillation ends at T = 158.2 K
finished without a failed check
```
